# Carrier Densities That Minimize Semiconductor Conductivity at Equilibrium: a numerical check

```python
"""
Result under test: at fixed temperature and fixed mobilities, the equilibrium
conductivity sigma = e (n mu_n + p mu_p) of a non-degenerate semiconductor is
smallest at n = ni sqrt(mu_p/mu_n), p = ni sqrt(mu_n/mu_p), where it equals
2 e ni sqrt(mu_n mu_p). For mu_n > mu_p this is on the p-type side.
Symbols: n, p electron and hole densities (cm^-3); ni intrinsic density;
mu_n, mu_p mobilities (cm^2/Vs); b = mu_n/mu_p; N = net ionized acceptors;
Nc, Nv effective densities of states; Eg gap (eV); kT thermal energy (eV).
Material parameters are rough typical values for germanium near 300 K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import roots_genlaguerre, gamma

e = const.e
k_eV = const.k / const.e

# ---------------- inputs ----------------
T = 300.0
Nc, Nv, Eg = 1.0e19, 5.0e18, 0.66
mu_n, mu_p = 3900.0, 1900.0
kT = k_eV * T
gap_slope = -3.7e-4                 # eV/K, rough
exp_n, exp_p = -1.7, -2.3           # rough mobility power laws in T
eps_r, mass_ratio = 16.0, 0.12      # permittivity, conduction mass
acceptor_depth = 0.010              # eV, shallow acceptor
surface_density = 1.0e11            # charges per cm^2 on one face
thickness = 0.05                    # cm
field, v_sat = 10.0, 6.0e6          # V/cm, cm/s


def sigma(n, p, mn=mu_n, mp=mu_p):
    return e * (n * mn + p * mp)


def optimum(ni_, mn, mp):
    """Derived formulas: n, p, net acceptors, conductivity at minimum."""
    n_, p_ = ni_ * np.sqrt(mp / mn), ni_ * np.sqrt(mn / mp)
    ratio = mn / mp
    return (n_, p_, ni_ * (ratio - 1) / np.sqrt(ratio),
            2 * e * ni_ * np.sqrt(mn * mp))


def carriers(N, ni_):
    """Solve neutrality p - n = N with n p = ni^2 by root finding."""
    u = brentq(lambda x: np.exp(x) - np.exp(-x) - N / ni_, -20, 20,
               xtol=1e-14)
    return ni_ * np.exp(-u), ni_ * np.exp(u)


ni = np.sqrt(Nc * Nv) * np.exp(-Eg / (2 * kT))
b = mu_n / mu_p
n_opt, p_opt, N_opt, s_min = optimum(ni, mu_n, mu_p)
s_int = sigma(ni, ni)

# ---- numerical minimum for several mobility ratios, both orderings ----
for ratio in (0.2, 0.7, 1.0, b, 10.0, 80.0):
    mn, mp = ratio * 1000.0, 1000.0
    fit = minimize_scalar(
        lambda x: sigma(ni * np.exp(-x), ni * np.exp(x), mn, mp) / s_int,
        bounds=(-6, 6), method="bounded", options={"xatol": 1e-10})
    ref = optimum(ni, mn, mp)
    assert abs(ni * np.exp(fit.x) / ref[1] - 1) < 1e-5
    assert abs(fit.fun * s_int / ref[3] - 1) < 1e-10
    scan = np.exp(np.linspace(-12, 12, 4001))
    assert np.all(sigma(ni / scan, ni * scan, mn, mp)
                  >= ref[3] * (1 - 1e-12))
    if ratio > 1:
        assert fit.x > 0.01          # more holes than electrons
    if ratio < 1:
        assert fit.x < -0.01         # more electrons than holes

# ---- Fermi-Dirac filling of parabolic bands, no mass action assumed ----
nodes, weights = roots_genlaguerre(40, 0.5)
weights = weights / gamma(1.5)


def band_density(dos, eta):
    return dos * np.sum(weights * np.exp(eta)
                        / (1 + np.exp(eta - nodes)))


def filling(EF):                     # EF measured from valence band edge
    return band_density(Nc, (EF - Eg) / kT), band_density(Nv, -EF / kT)


for EF in (0.20, 0.30, 0.40, 0.45):
    n_, p_ = filling(EF)
    assert abs(n_ * p_ / ni**2 - 1) < 1e-3
fit = minimize_scalar(lambda x: sigma(*filling(x * kT)) / s_int,
                      bounds=(6, 20), method="bounded",
                      options={"xatol": 1e-10})
n_fd, p_fd = filling(fit.x * kT)
# tolerance covers the physical degeneracy correction of order 1e-6
assert abs(n_fd / n_opt - 1) < 2e-5 and abs(p_fd / p_opt - 1) < 2e-5
assert abs((p_fd - n_fd) / N_opt - 1) < 5e-5
Ei = brentq(lambda x: np.log(filling(x)[0] / filling(x)[1]), 0.1, 0.56)
fermi_shift = -0.5 * kT * np.log(b)
assert abs((fit.x * kT - Ei) - fermi_shift) < 1e-6

# ---- minimum found by changing the doping ----
fit = minimize_scalar(lambda x: sigma(*carriers(x * ni, ni)) / s_int,
                      bounds=(-5, 5), method="bounded",
                      options={"xatol": 1e-10})
assert abs(fit.x * ni / N_opt - 1) < 1e-5
step = 1e-4 * ni
slope = (sigma(*carriers(step, ni))
         - sigma(*carriers(-step, ni))) / (2 * step)
assert abs(slope / (-e * (mu_n - mu_p) / 2) - 1) < 1e-5
for N in (-3 * ni, 0.0, 0.4 * ni, 5 * ni):
    n_, p_ = carriers(N, ni)
    assert abs(sigma(n_, p_) / s_min
               - np.cosh(np.log(p_ / p_opt))) < 1e-9
N_cross = brentq(lambda x: sigma(*carriers(x * ni, ni)) / s_int - 1,
                 N_opt / ni, 20) * ni
assert abs(N_cross / (ni * (b - 1 / b)) - 1) < 1e-8
for fraction in (0.05, 0.5, 0.95):
    assert sigma(*carriers(fraction * N_cross, ni)) < s_int
assert sigma(*carriers(1.05 * N_cross, ni)) > s_int
depth = 1 - s_min / s_int
assert abs((1 - fit.fun) - (1 - 2 * np.sqrt(b) / (1 + b))) < 1e-9
half_doping = sigma(*carriers(0.5 * N_opt, ni)) / s_min - 1


# ---- temperature: gap, densities of states and mobilities all move ----
def at_temperature(temp):
    r = temp / T
    gap = Eg + gap_slope * (temp - T)
    ni_ = np.sqrt(Nc * Nv) * r**1.5 * np.exp(-gap / (2 * k_eV * temp))
    return ni_, mu_n * r**exp_n, mu_p * r**exp_p


ni_301, mn_301, mp_301 = at_temperature(301.0)
rise_ni = ni_301 / ni - 1
rise_sigma = optimum(ni_301, mn_301, mp_301)[3] / s_min - 1
hot = at_temperature(350.0)
hot_opt = optimum(*hot)
hot_old = sigma(*carriers(N_opt, hot[0]), hot[1], hot[2]) / hot_opt[3] - 1

# ---- degeneracy: fractional loss of n p against Boltzmann filling ----
def boltzmann_deficit(filling_ratio):
    a = filling_ratio * np.exp(-nodes)
    return np.sum(weights * a / (1 + a))


degeneracy = boltzmann_deficit(n_opt / Nc) + boltzmann_deficit(p_opt / Nv)
neutral = 1 / (1 + Nv * np.exp(-acceptor_depth / kT) / (4 * p_opt))

# ---- surface charge: Poisson-Boltzmann layer on a thick sample ----
eps_cm = eps_r * const.epsilon_0 / 100      # F/cm
debye = np.sqrt(eps_cm * kT / (e * (n_opt + p_opt)))    # cm


def gradient(psi):                  # |d psi/dx|, psi in units of kT/e
    g = (p_opt * (np.expm1(-psi) + psi) + n_opt * (np.expm1(psi) - psi))
    return np.sqrt(2 * e / (eps_cm * kT) * g)


surface_change = {}
for sign in (1, -1):                # sign of the charge on the face
    psi_s = brentq(lambda y: eps_cm * kT / e * gradient(sign * y)
                   / surface_density - 1, 1e-3, 20)
    dn = quad(lambda y: n_opt * np.expm1(sign * y) / gradient(sign * y),
              0, psi_s, epsrel=1e-9, limit=200)[0]
    dp = quad(lambda y: p_opt * np.expm1(-sign * y) / gradient(sign * y),
              0, psi_s, epsrel=1e-9, limit=200)[0]
    assert abs((dn - dp) / (sign * surface_density) - 1) < 1e-4
    surface_change[sign] = sigma(dn, dp) / (s_min * thickness)

# ---- impurity scattering: Born cross section, screened Coulomb ----
m = mass_ratio * const.m_e
eps = eps_r * const.epsilon_0
kT_J = const.k * T
N_imp = N_opt * 1e6
kappa2 = 1 / (debye / 100)**2
x_nodes, x_weights = roots_genlaguerre(60, 1.5)
log_w = np.linspace(np.log(1e-13), np.log(2.0), 4001)
w = np.exp(log_w)                   # w = 1 - cos(scattering angle)
tau = []
for x in x_nodes:
    k2 = 2 * m * x * kT_J / const.hbar**2
    angular = trapezoid(w**2 / (2 * k2 * w + kappa2)**2, log_w)
    cross = (2 * np.pi * (m * e**2 / (2 * np.pi * eps * const.hbar**2))**2
             * angular)
    tau.append(1 / (N_imp * np.sqrt(2 * x * kT_J / m) * cross))
mu_imp = e / m * np.sum(x_weights * np.array(tau)) / gamma(2.5) * 1e4
beta2 = 24 * m * kT_J / (const.hbar**2 * kappa2)
brooks_herring = (128 * np.sqrt(2 * np.pi) * eps**2 * kT_J**1.5
                  / (np.sqrt(m) * N_imp * e**3
                     * (np.log(1 + beta2) - beta2 / (1 + beta2)))) * 1e4
# the closed formula freezes its logarithm at one energy: a few percent
assert abs(mu_imp / brooks_herring - 1) < 0.05

# ---- silicon comparison, rough values ----
si_ni, si_mn, si_mp = 1.0e10, 1400.0, 450.0
si_opt = optimum(si_ni, si_mn, si_mp)

# ---------------- output ----------------
print("GERMANIUM, rough inputs")
print(f"T = {T:.0f} K, kT = {kT:.5f} eV")
print(f"Nc = {Nc:.2e} cm^-3, Nv = {Nv:.2e} cm^-3")
print(f"gap Eg = {Eg:.2f} eV")
print(f"mu_n = {mu_n:.0f}, mu_p = {mu_p:.0f} cm^2/Vs")
print("RESULTS")
print(f"intrinsic density ni = {ni:.3e} cm^-3")
print(f"b = {b:.4f}, sqrt(b) = {np.sqrt(b):.4f}")
print(f"n at minimum = {n_opt:.3e} cm^-3")
print(f"p at minimum = {p_opt:.3e} cm^-3")
print(f"net acceptors at minimum = {N_opt:.3e} cm^-3")
print(f"E_F - E_i at minimum = {1e3*fermi_shift:.2f} meV")
print(f"minimum conductivity = {s_min:.4e} S/cm")
print(f"intrinsic conductivity = {s_int:.4e} S/cm")
print(f"resistivity at minimum = {1/s_min:.2f} ohm cm")
print(f"intrinsic resistivity = {1/s_int:.2f} ohm cm")
print(f"sigma_min/sigma_intrinsic = {s_min/s_int:.4f}")
print(f"depth below intrinsic = {100*depth:.2f} %")
print(f"net acceptors, intrinsic value regained = {N_cross:.3e} cm^-3")
print(f"excess over minimum at half doping = {100*half_doping:.2f} %")
print("TEMPERATURE")
print(f"gap slope = {1e3*gap_slope:.2f} meV/K")
print(f"mobility exponents: n {exp_n:.1f}, p {exp_p:.1f}")
print(f"ni rise, 300 to 301 K = {100*rise_ni:.2f} %")
print(f"sigma_min rise, 300 to 301 K = {100*rise_sigma:.2f} %")
print(f"ni at 350 K = {hot[0]:.3e} cm^-3")
print(f"net acceptors for minimum at 350 K = {hot_opt[2]:.3e} cm^-3")
print(f"300 K doping used at 350 K: {100*hot_old:.2f} % above minimum")
print("SURFACE CHARGE, one face")
print(f"surface density = {surface_density:.1e} cm^-2")
print(f"wafer thickness = {1e4*thickness:.0f} um")
print(f"relative permittivity = {eps_r:.0f}")
print(f"Debye length = {1e4*debye:.3f} um")
print(f"conductance change, positive = {100*surface_change[1]:+.2f} %")
print(f"conductance change, negative = {100*surface_change[-1]:+.2f} %")
print("OTHER NEGLECTED EFFECTS")
print(f"effective mass for scattering = {mass_ratio:.2f} m_e")
print(f"impurity-limited mobility = {mu_imp:.2e} cm^2/Vs")
print(f"Brooks-Herring value = {brooks_herring:.2e} cm^2/Vs")
print(f"mu_n / impurity-limited mobility = {mu_n/mu_imp:.1e}")
print(f"degeneracy, fractional loss of np = {degeneracy:.1e}")
print(f"acceptor depth = {1e3*acceptor_depth:.0f} meV")
print(f"neutral acceptor fraction = {neutral:.1e}")
print(f"field = {field:.0f} V/cm, v_sat = {v_sat:.1e} cm/s")
print(f"electron drift / v_sat = {100*mu_n*field/v_sat:.2f} %")
print("SILICON at 300 K, rough inputs")
print(f"ni = {si_ni:.1e} cm^-3")
print(f"mu_n = {si_mn:.0f}, mu_p = {si_mp:.0f} cm^2/Vs")
print(f"net acceptors at minimum = {si_opt[2]:.2e} cm^-3")
print(f"sigma_min/sigma_intrinsic = "
      f"{si_opt[3]/sigma(si_ni, si_ni, si_mn, si_mp):.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
GERMANIUM, rough inputs
T = 300 K, kT = 0.02585 eV
Nc = 1.00e+19 cm^-3, Nv = 5.00e+18 cm^-3
gap Eg = 0.66 eV
mu_n = 3900, mu_p = 1900 cm^2/Vs
RESULTS
intrinsic density ni = 2.022e+13 cm^-3
b = 2.0526, sqrt(b) = 1.4327
n at minimum = 1.411e+13 cm^-3
p at minimum = 2.897e+13 cm^-3
net acceptors at minimum = 1.485e+13 cm^-3
E_F - E_i at minimum = -9.30 meV
minimum conductivity = 1.7635e-02 S/cm
intrinsic conductivity = 1.8787e-02 S/cm
resistivity at minimum = 56.71 ohm cm
intrinsic resistivity = 53.23 ohm cm
sigma_min/sigma_intrinsic = 0.9387
depth below intrinsic = 6.13 %
net acceptors, intrinsic value regained = 3.165e+13 cm^-3
excess over minimum at half doping = 1.57 %
TEMPERATURE
gap slope = -0.37 meV/K
mobility exponents: n -1.7, p -2.3
ni rise, 300 to 301 K = 5.60 %
sigma_min rise, 300 to 301 K = 4.90 %
ni at 350 K = 2.144e+14 cm^-3
net acceptors for minimum at 350 K = 1.789e+14 cm^-3
300 K doping used at 350 K: 6.97 % above minimum
SURFACE CHARGE, one face
surface density = 1.0e+11 cm^-2
wafer thickness = 500 um
relative permittivity = 16
Debye length = 0.728 um
conductance change, positive = +6.61 %
conductance change, negative = +3.26 %
OTHER NEGLECTED EFFECTS
effective mass for scattering = 0.12 m_e
impurity-limited mobility = 6.91e+07 cm^2/Vs
Brooks-Herring value = 6.99e+07 cm^2/Vs
mu_n / impurity-limited mobility = 5.6e-05
degeneracy, fractional loss of np = 2.5e-06
acceptor depth = 10 meV
neutral acceptor fraction = 3.4e-05
field = 10 V/cm, v_sat = 6.0e+06 cm/s
electron drift / v_sat = 0.65 %
SILICON at 300 K, rough inputs
ni = 1.0e+10 cm^-3
mu_n = 1400, mu_p = 450 cm^2/Vs
net acceptors at minimum = 1.20e+10 cm^-3
sigma_min/sigma_intrinsic = 0.8581
ALL CHECKS PASSED
```
